Field-dependent capture barrier of an oxide trap near a silicon-carbide channel

A bias-instability calculation that moves from one gate voltage to another must settle how the oxide field enters the capture barrier. One choice multiplies the field by the trap's depth and keeps the channel level at the conduction-band edge. The other also recomputes the channel level. For the trap treated below, the barrier's contribution to the speed-up of capture between 1 and 3 MV/cm at 300 K is a factor of about 120 with the first choice and about 680 with the second. The theorem gives the barrier for either choice, and equation (12) shows when depth alone suffices for its slope.

**Setting and assumptions**

Let Q be a nuclear coordinate of the defect. The "empty" state has an empty trap and an electron at the bottom of the lowest channel subband, energy E_ch. The "filled" state has that electron in the trap, with relaxed energy E_t. Their energy surfaces are

U_e(Q) = ½k_e Q² + E_ch,

U_f(Q) = ½k_f (Q − Q₀)² + E_t.

Define

λ = ½k_e Q₀², r = k_f/k_e, Δ = E_t − E_ch.

Here λ > 0 is the energy needed to distort the empty trap into the filled trap's equilibrium geometry, and r > 0 is the curvature ratio. Negative Δ means that the relaxed filled state lies below the empty state.

The surfaces are harmonic, the nuclei are classical, and the electronic coupling is too weak to change the crossing energy appreciably. The field does not change λ or r.

The trap lies a distance x inside the oxide, measured from the semiconductor interface. Under positive gate bias the electric field points from gate to semiconductor; F > 0 is its magnitude, taken as uniform between interface and trap. The elementary charge is q > 0. Energies are referred to the semiconductor conduction-band edge at the interface. On that scale the channel level is E₀(F), and the trap level at zero field is Δ₀.

**Theorem**

Suppose s = √[r + (1−r)Δ/λ] is real and positive. Then the classical capture barrier, measured from the minimum of the empty surface, is

B = λu², u = (r + Δ/λ)/(r + s). (1)

Its response to the energy difference is

α ≡ ∂B/∂Δ = u/s. (2)

In the oxide field,

Δ(F) = Δ₀ − qFx − E₀(F), (3)

dB/dF = −α(qx + dE₀/dF). (4)

For equal curvatures, r = 1,

B = (λ + Δ)²/(4λ), α = (λ + Δ)/(2λ). (5)

**Lemma 1: the crossing and its slope**

Proof. Capture at fixed nuclear position conserves energy where U_e = U_f. Put u = Q/Q₀. Since ½k_eQ² = λu² and ½k_f(Q−Q₀)² = rλ(u−1)², the condition is

λu² = rλ(u − 1)² + Δ.

Write δ = Δ/λ, divide by λ and expand:

(1−r)u² + 2ru − (r+δ) = 0. (6)

For r ≠ 1 the roots are

u± = (−r ± s)/(1−r), s² = r² + (1−r)(r+δ) = r + (1−r)δ.

Both r and s are positive, so |s−r| < s+r and u₊ has the smaller magnitude. It is the lower crossing, because the energy there is λu². Multiply its numerator and denominator by r+s:

u₊ = (s² − r²)/[(1−r)(r+s)] = (r+δ)/(r+s).

The factor 1−r has cancelled, so this form also holds at r = 1. There s = 1 and u = (1+δ)/2, which gives (5).

For the slope, differentiate (6) with respect to δ:

2[(1−r)u + r] du/dδ = 1.

The root gives (1−r)u = s − r, so the bracket equals s and du/dδ = 1/(2s). Since dδ/dΔ = 1/λ,

∂B/∂Δ = 2λu · [1/(2s)] · (1/λ) = u/s. ∎

A direct search for the crossings tested this result with λ = 1.6 eV, r = 0.7, 1 and 1.4, and Δ/λ = −1.5, −0.4 and 0.3. The barriers agreed within 10⁻¹⁰ eV and the slopes within 10⁻⁶.

The sign of α is the sign of r + Δ/λ. While Δ > −rλ, lowering the trap lowers the barrier. At Δ = −rλ the crossing sits at the empty minimum and the barrier is zero. Lowering the trap further moves the crossing to the other side of that minimum, and the barrier rises again. If r + (1−r)Δ/λ is negative, the parabolas do not meet and this classical channel is absent.

**Lemma 2: many modes reduce to one**

A defect moves along many coordinates. Let Q and d be vectors, and let both surfaces have the same positive-definite stiffness matrix K, with minima displaced by d. Then the lowest crossing has the barrier in (5), with λ = ½dᵀKd.

Proof. The crossing condition is

½QᵀKQ = ½(Q−d)ᵀK(Q−d) + Δ.

On expansion the terms quadratic in Q cancel, leaving a plane:

dᵀKQ = λ + Δ. (7)

Minimize ½QᵀKQ on this plane with a Lagrange multiplier μ. Stationarity gives KQ = μKd, hence Q = μd. Insert this in (7) and use dᵀKd = 2λ:

μ = (λ+Δ)/(2λ).

The energy at the minimum is μ²λ = (λ+Δ)²/(4λ). ∎

The equal stiffness matrices make the crossing a plane. With unequal matrices it is a curved surface, and a single ratio r need not describe it.

**Lemma 3: the barrier in the rate**

For equal curvatures and classical nuclei, the capture rate from one channel state with coupling V is

k_c = (2π/ħ)|V|² (4πλk_BT)^(−1/2) exp(−B/k_BT). (8)

Proof. The golden rule with classical nuclei contains the thermal average of δ(X), where X = U_f − U_e is the vertical energy difference. From the expansion used in Lemma 2,

X = λ + Δ − dᵀKQ.

In the empty state Q has the Boltzmann weight exp[−QᵀKQ/(2k_BT)]. This is a Gaussian of zero mean and covariance k_BT K⁻¹. Thus X is Gaussian with mean λ+Δ and variance

dᵀK(k_BT K⁻¹)Kd = k_BT dᵀKd = 2λk_BT.

Its probability density at X = 0 is

(4πλk_BT)^(−1/2) exp[−(λ+Δ)²/(4λk_BT)],

which is (8). ∎

Emission starts from the filled minimum, at energy Δ relative to the empty one. The same crossing therefore gives

B_em = B − Δ. (9)

For r = 1 this is (λ−Δ)²/(4λ). The ratio of the capture and emission Boltzmann factors is exp(−Δ/k_BT), as detailed balance between the two states requires.

The classical limit was tested against a thermal sum over displaced quantum oscillators, with λ = 1.2 eV, Δ = −0.4 eV and k_BT = 0.04 eV. At a phonon energy of 0.02 eV the logarithm of the quantum-to-classical ratio was positive and below 0.06. Halving the phonon energy from 0.04 to 0.02 eV reduced it by a factor between 3.5 and 4.5.

**Lemma 4: the field shifts**

The electrostatic potential rises from the interface toward the gate by Fx at the trap. An electron has charge −q, so its energy there changes by −qFx. The trap level is Δ₀ − qFx and the channel level is E₀(F). Their difference is (3).

To estimate E₀, assume one occupied subband, a hard wall at the interface, the electrostatic mean field (Hartree) alone, and no depletion or interface charge. Let z be the distance into the semiconductor. Continuity of electric displacement gives the surface field

F_s = ε_ox F/ε_s,

where ε_ox and ε_s are the oxide and semiconductor permittivities. Then E₀ is proportional to F^(2/3), and

dE₀/dF = 2E₀/(3F). (10)

Proof. Let P(z) be the fraction of channel charge between the interface and z. The channel charge terminates the whole field, so Gauss's law gives a local field F_s[1−P(z)]. With normal effective mass m_z, the channel equation is

−(ħ²/2m_z)ψ″ + qF_s v(z)ψ = E₀ψ,

v(z) = ∫₀ᶻ [1−P(z′)]dz′.

Choose the length

ℓ = [ħ²/(2m_z qF_s)]^(1/3),

so that ħ²/(2m_zℓ²) = qF_sℓ. Measured in units of ℓ, the normalized charge distribution and its potential obey an equation without parameters. Its lowest eigenvalue is a number c, and

E₀ = c qF_sℓ.

Since ℓ varies as F_s^(−1/3), E₀ varies as F_s^(2/3), and hence as F^(2/3). Differentiation gives (10). ∎

**Proof of the theorem**

Lemma 1 proves (1), (2) and (5), and Lemma 4 proves (3). Differentiating (3) at fixed x and Δ₀ gives dΔ/dF = −qx − dE₀/dF. Multiplication by α = ∂B/∂Δ gives (4). ∎

**When depth alone is enough**

If E₀ is held fixed and r = 1, substituting (3) in (5) and expanding the square gives

B(F) = B(0) − α(0)qFx + (qFx)²/(4λ). (11)

The initial slope is proportional to depth. The positive quadratic term reduces the benefit of further field until the barrier vanishes.

When the channel level moves according to (10), equation (4) becomes

dB/dF = −αqL, L = x + 2E₀/(3qF). (12)

The length L is an effective lever arm. Using x alone is a good approximation to the slope when 2E₀/(3qF) is much smaller than x. In this channel model the extra length varies as F^(−1/3), so it matters more for shallow traps and weak fields, within the range where the one-subband picture applies.

The emission barrier has slope (1−α)qL. For 0 < α < 1, a stronger field therefore speeds capture and slows emission.

**Worked example**

The parameters are rough values for an electron trap in SiO₂ beside a 4H-SiC channel: λ = 1.6 eV, Δ₀ = 0.3 eV, x = 1.2 nm and r = 1. The relative permittivities are 3.9 for the oxide and 9.7 for SiC, and m_z is 0.33 free-electron masses, the mass along the c axis, which is normal to a (0001) interface. The permittivity along c is somewhat larger, about 10.0 to 10.3; using it lowers the high-field channel level found below from 0.237 eV to 0.232–0.228 eV and the acceleration from 680 to about 655–640. Since 1 MV/cm is 0.1 V/nm, the depth contributes 0.12 eV at 1 MV/cm and 0.36 eV at 3 MV/cm.

First set E₀ = 0 at both fields. The barriers are

B(1 MV/cm) = (1.6 + 0.3 − 0.12)²/6.4 = 0.495 eV,

B(3 MV/cm) = (1.6 + 0.3 − 0.36)²/6.4 = 0.371 eV.

At 300 K, k_BT = 0.02585 eV. The ratio of Boltzmann factors is exp(0.1245/0.02585), about 120.

The channel calculation gives E₀ = 0.114 eV at the lower field and 0.237 eV at the higher. Hence

Δ(1 MV/cm) = 0.3 − 0.12 − 0.114 = 0.066 eV,

Δ(3 MV/cm) = 0.3 − 0.36 − 0.237 = −0.297 eV.

The corresponding barriers are

B(1 MV/cm) = (1.666)²/6.4 = 0.434 eV,

B(3 MV/cm) = (1.303)²/6.4 = 0.265 eV, or 4.25 × 10⁻²⁰ J.

Their difference, 0.1685 eV, gives an acceleration of about 680 at 300 K. Holding E₀ at its lower-field value of 0.114 eV would instead give about 90. At 450 K, with λ, Δ₀ and the two channel levels unchanged, the factor of 680 becomes about 77. These are ratios of barrier factors per electron; carrier density and electronic coupling are separate.

At 3 MV/cm, α = 0.407 and

L = 1.2 + 2(0.2372)/(3 × 0.3) = 1.73 nm.

The local slope is −0.407 × 1.73 × 0.1 eV per MV/cm, or about −70 meV per MV/cm. Confinement supplies roughly 30% of this lever arm. Over the same field interval the emission barrier rises from 0.368 to 0.562 eV.

**Carrier energies and nuclear quantum effects**

For electrons above the subband edge, the signed energy difference Δ is lower. For an excess energy w and r = 1,

B(Δ−w) = B(Δ) − αw + w²/(4λ).

In a nondegenerate two-dimensional subband the density of states is constant, so w has weight exp(−w/k_BT)/k_BT. With energy-independent coupling and the small quadratic term omitted, the thermal average multiplies the edge rate by

∫₀^∞ exp[−(1−α)w/k_BT] dw/k_BT = 1/(1−α). (13)

This requires α < 1, or Δ < λ. At 3 MV/cm it gives 1.69; retaining the quadratic term gives 1.65. At 1 MV/cm, α = 1.666/3.2 = 0.521 and (13) gives 2.1. In this nondegenerate approximation, thermal averaging reduces the acceleration by about one fifth; with Fermi statistics in the same subband the reduction is about 15%.

For one effective phonon energy of 0.05 eV, the quantum oscillator sum exceeds the classical rate by factors of 3.2 at the lower field and 3.0 at the higher. These values interpolate the logarithm of the ratio between whole phonon numbers. The acceleration changes from about 680 to about 620, so the absolute rate is more sensitive to this approximation than the ratio between fields. Both depend on the assumed phonon energy, which is already about 2k_BT. At 0.08 eV the factors are about 15 and 11 and the acceleration about 520; at 0.12 eV they are about 130 and 66 and the acceleration about 340. For a defect coupled mainly to stiff Si–O modes the classical barrier is therefore a poor guide at 300 K.

Curvature also matters. At 3 MV/cm and fixed λ and Δ, r = 0.8 gives 0.216 eV and r = 1.2 gives 0.308 eV, against 0.265 eV at r = 1.

**Feedback from trapped charge**

Let N electrons per unit area occupy traps at depth x in an oxide of thickness t. Call the field F_i between interface and sheet, and F_g between sheet and gate. Gauss's law for the negative sheet gives F_g − F_i = qN/ε_ox. The oxide voltage is

V_ox = F_i x + F_g(t−x) = F_i t + qN(t−x)/ε_ox.

At fixed V_ox the interface-side field therefore falls by

qN(1−x/t)/ε_ox. (14)

Restoring the original channel field requires an extra gate voltage

ΔV = qN(t−x)/ε_ox. (15)

For t = 50 nm and an assumed N = 5 × 10¹¹ cm⁻², the field falls by 0.23 MV/cm and ΔV is 1.1 V. Multiplying the field drop by the slope of 70 meV per MV/cm raises the capture barrier by about 16 meV, of which 11 meV comes through the depth. Filling the traps thus slows further capture. The barrier alone does not determine N, which also depends on time, trap density and emission.

**Relation to real SiC devices**

An oxide about 50 nm thick carrying 3 MV/cm drops 15 V, which is in the range of gate drives used for SiC power transistors. Relaxation energies of order 1 eV are plausible for strongly relaxing oxide defects, but real oxides contain distributions of depth, level and relaxation energy. Raising Δ₀ by 0.1 eV raises the high-field barrier by about 0.04 eV and slows capture about fivefold at 300 K. The assumed 1.1 V shift would be large for a device with a threshold of a few volts.

SiC interfaces can also hold much of the induced charge in interface traps. If half the oxide displacement ended there at 3 MV/cm, F_s would halve and E₀ would fall by the factor 2^(−2/3), from 0.237 to 0.149 eV. The barrier would rise by about 0.037 eV, a fourfold reduction in the per-electron rate.

The one-subband assumption is strained at 300 K. With no depletion charge, the potential levels off away from the interface, and unbound states begin only about 0.031 eV above the subband at 3 MV/cm and 0.015 eV above it at 1 MV/cm. States at these onsets have Boltzmann weights of 0.30 and 0.56 relative to one at the subband edge, so the assumption is weaker at the lower field. A triangular well, in which no channel charge screens the field, gives an upper bound on E₀ within the hard-wall Hartree model: 0.134 and 0.278 eV at the two fields. Its acceleration is about 860. That number shows the sensitivity to the well's shape; it is not a bound on the acceleration.

A p-type body also adds depletion charge. With 10¹⁷ acceptors per cm³ and 3 V of band bending this is about 1.8 × 10¹² cm⁻², most of the 2.2 × 10¹² cm⁻² that terminates the field at 1 MV/cm. It raises the channel level more at the lower field than at the higher. With the higher subbands filled thermally as well, the ratio of barrier factors at the lowest subband edge is then about 570. Averaged per electron over all occupied states with equal coupling, it is about 440.

Several other omitted effects can be estimated; some change the barrier and others the prefactor. Penetration into the oxide lowers the channel level by about 0.01 eV at the lower field and 0.03 eV at the higher, which reduces the acceleration from about 680 to about 520. Combined with the depletion charge and thermal filling above, it gives about 440 at the lowest subband edge, or about 350 averaged per electron with equal coupling. Exchange and correlation are omitted. The Coulomb energy at the mean electron spacing at 3 MV/cm, 0.05 eV, indicates their scale but is not a calculated shift. A full 0.05 eV change in the channel level would move the barrier by about 0.02 eV and the rate by roughly a factor of two. Using the in-plane mass, 0.42, for the normal motion lowers E₀ to 0.219 eV. The trap's image energy from the permittivity contrast alone, about 0.03 eV, can be absorbed in Δ₀ at one depth but not when traps at different depths are compared. The channel electron's own image repulsion from the oxide is also omitted; in the hard-wall one-subband model it raises E₀ by about 0.009 and 0.013 eV at the two fields and changes 680 to about 690. Screening of the trap by the channel electrons is not included. A rough local dipole length of 0.05 nm contributes 0.015 eV. The tunnelling exponent alone contributes a factor of 1.9 between the two fields. Without depletion charge, the channel electron's density at the interface also rises about threefold, so its density at the trap grows by a factor between five and six. With the depletion charge above, the density at the trap grows about fourfold. If the coupling is proportional to the channel wavefunction at the trap, the rate prefactor grows by the same amount.

In the one-subband model at 3 MV/cm and 300 K, the Fermi level lies 0.013 eV below the subband edge, so the nondegenerate average is approximate. The field is well below a rough breakdown value of 10 MV/cm, and the Fowler–Nordheim exponent at 3 MV/cm, 65 from the band edge or 57 from the channel level, makes that injection path strongly suppressed.

With E₀ = 0, the barrier would vanish at (λ+Δ₀)/(qx) = 15.8 MV/cm, beyond breakdown. A trap at twice the depth, with the same λ and Δ₀, would reach this point at 7.9 MV/cm. Including the channel shift from (10) lowers the two fields to about 11 and 6.3 MV/cm. Above its turning field a trap's classical barrier increases, so a monotonic field-acceleration law should not be extended through the turning point. The numerical output below lists the main computed values.

Computed results

```
Relaxation energy: 1.6 eV
Zero-field trap energy: 0.3 eV
Trap depth: 1.2 nm
Oxide thickness: 50 nm
Low oxide field: 1 MV/cm
High oxide field: 3 MV/cm
Permittivities oxide, SiC: 3.9, 9.7
Masses normal, plane, oxide: 0.33, 0.42, 0.42 m0
Valleys: 3; band offset: 2.7 eV
Thermal energy at 300 K: 0.02585 eV
Zero-field band-edge barrier: 0.5641 eV
Zero-field alpha: 0.5938
Depth-only barrier, low field: 0.4951 eV
Depth-only barrier, high field: 0.3706 eV
Depth-only acceleration, 300 K: 123.5
Channel level, low field: 0.114 eV
Channel level, high field: 0.2372 eV
Trap minus channel, low field: 0.06597 eV
Trap minus channel, high field: -0.2972 eV
Full barrier, low field: 0.4337 eV
Full barrier, high field: 0.2652 eV
Full high-field barrier in joules: 4.249e-20 J
Emission barrier, low field: 0.3677 eV
Emission barrier, high field: 0.5624 eV
Alpha, high field: 0.4071
Effective lever arm, high field: 1.727 nm
Barrier slope, high field: -70.31 meV/(MV/cm)
Full acceleration, 300 K: 676
Full acceleration, 450 K: 77.03
Triangular level, low field: 0.1336 eV
Triangular level, high field: 0.2779 eV
Triangular-well acceleration, 300 K: 859
Phonon energy: 0.05 eV
Nuclear quantum factor, low field: 3.246
Nuclear quantum factor, high field: 2.965
Quantum-corrected acceleration, 300 K: 617.4
High-field barrier, curvature ratio 0.8: 0.2156 eV
High-field barrier, curvature ratio 1.2: 0.3079 eV
Thermal-carrier rate factor: 1.65
Excited-subband gap: 0.03143 eV
Excited-subband Boltzmann ratio: 0.2965
Sheet electron density: 6.466e+12 cm^-2
Fermi level minus subband: -0.01285 eV
Channel level using plane mass: 0.2189 eV
Wall-penetration energy scale: 0.02946 eV
Tunnelling exponent, low field: 12.66
Tunnelling exponent, high field: 12.04
Tunnelling factor gain: 1.873
Trap image energy: 0.0328 eV
Exchange-correlation Coulomb scale: 0.05385 eV
Local dipole: 0.05 nm, 0.015 eV
Trapped sheet density: 5e+11 cm^-2
Trapped-sheet field drop: 0.2264 MV/cm
Feedback on barrier via depth: 0.01106 eV
Threshold shift: 1.132 V
Depth-only zero-barrier field: 15.83 MV/cm
Rough breakdown field: 10 MV/cm
Fowler-Nordheim exponent: 65.47
```
